# Quantum linear magnetoresistance of Weyl electrons in the lowest Landau level

## The result

A three-dimensional conductor has $N$ Weyl nodes, in pairs of opposite chirality, and a magnetic field $B$ along $z$ strong enough that the Fermi energy crosses only the lowest Landau level. Its transverse resistivity from screened charged impurities is

$$\rho_{xx}=C\,\frac{N_iB}{n^2e},\qquad C=\frac{N a^2}{4\pi}F(s),\qquad s=\frac{Na}{2\pi},$$

$$a=\frac{e^2}{4\pi\varepsilon_0\varepsilon\hbar v},\qquad F(s)=(1+s)e^sE_1(s)-1 .$$

Here $n$ is the net carrier density counted from neutrality, $N_i$ the density of singly charged, randomly placed impurities, $v$ the node velocity along the field, $\varepsilon$ the background permittivity and $E_1(s)=\int_s^\infty e^{-u}du/u$. A Dirac point counts as two Weyl nodes. SI units are used, with $e>0$ and $l=\sqrt{\hbar/eB}$.

The coefficient $C$ contains neither $B$ nor $n$, so the resistivity is linear in field when $n$, $N_i$ and $\varepsilon$ are fixed. It does depend on the coupling $a$ and on $N$. The formula is the leading order in $a$ at fixed $Na$, with local screening and $\sigma_{xx}\ll\sigma_{xy}$. Interband polarization, itself of order $Na$ and weakly dependent on field, is treated as part of a constant $\varepsilon$.

Two derivations of the diffusion across the field follow, one from momentum transfers and one from scattering phases. They share the ingredients of the next section.

## Common ground

**Levels.** The electron has charge $-e$ and kinetic momentum $\boldsymbol\Pi=\mathbf p+e\mathbf A$, so that $[\Pi_x,\Pi_y]=-i\hbar^2/l^2$. The operator $c=l(\Pi_x-i\Pi_y)/(\sqrt2\hbar)$ therefore obeys $[c,c^\dagger]=1$. For chirality $\chi=\pm1$ and transverse velocity $v_\perp$,

$$H=\chi\begin{pmatrix}\hbar vk&gc\\ gc^\dagger&-\hbar vk\end{pmatrix},\qquad g=\frac{\sqrt2\hbar v_\perp}{l}.$$

The spinor $(0,|0\rangle)$ is an eigenstate because $c|0\rangle=0$. Its energy is $E_0=-\chi\hbar vk$: one branch, moving one way. The spinors built from $|j-1\rangle$ and $|j\rangle$ give the other levels, $\pm\sqrt{(\hbar vk)^2+jg^2}$ with $j\ge1$.

Each level holds $1/(2\pi l^2)$ states per area, and a range $dk$ holds $dk/2\pi$ states per length. Filling every node from neutrality to $E_F=\hbar vk_F$ gives

$$n=\frac{Nk_F}{4\pi^2l^2},\qquad \frac{dn}{d\mu}=\frac{N}{4\pi^2l^2\hbar v}.$$

The next level stays empty at low temperature if $E_F<g$, that is, if $l^3<\sqrt2Nv_\perp/(4\pi^2vn)$. This sets the lowest field for the law, which grows as $n^{2/3}$.

**Hall conductivity.** An electric field $\mathcal E$ along $x$ adds $e\mathcal E x$ to the energy. Since $\dot x=(i/\hbar)[H,x]$, the matrix elements between levels satisfy $\langle b|x|0\rangle=\hbar\langle b|\dot x|0\rangle/[i(E_b-E_0)]$. First-order perturbation theory for one lowest-level state then gives

$$\langle\dot y\rangle=-2e\mathcal E\hbar\,{\rm Re}\sum_b\frac{\langle0|\dot y|b\rangle\langle b|\dot x|0\rangle}{i(E_b-E_0)^2}
=-2e\mathcal E\hbar v_\perp^2\sum_b\frac{|u_b|^2}{(E_b-E_0)^2}.$$

Here $u_b$ is the upper spinor component of $b$, and $\dot x=\chi v_\perp\sigma_x$, $\dot y=\chi v_\perp\sigma_y$ were used. Only the $j=1$ pair contributes. In its two-state space, for $\chi=1$,

$$H-E_0=\begin{pmatrix}2\hbar vk&g\\g&0\end{pmatrix},\qquad
(H-E_0)^{-1}=\begin{pmatrix}0&1/g\\1/g&-2\hbar vk/g^2\end{pmatrix}.$$

The sum is the upper diagonal element of the squared inverse, $1/g^2$. Changing $\chi$ reverses both signs and leaves it unchanged. Hence

$$\langle\dot y\rangle=-\frac{2e\mathcal E\hbar v_\perp^2}{g^2}=-\frac{\mathcal E}{B},$$

the crossed-field drift, for any $k$. Terms between two occupied states cancel in the total, so each added state contributes this full amount. If the neutral, paired nodes carry no anomalous Hall current, as assumed here, $|\sigma_{xy}|=ne/B$. Direct diagonalization confirmed the value $e/B$ per unit density of added states at four wavenumbers, for both $v/v_\perp=1$ and $1/4$.

**Screening.** The static response of a linear branch to a perturbation of wavenumber $q_z$ is

$$\int\frac{dk}{2\pi}\frac{f(\hbar vk)-f(\hbar v(k+q_z))}{\hbar vq_z}=\frac{1}{2\pi\hbar v},$$

because shifting a Fermi step by $q_z$ changes its area by $q_z$. The answer depends neither on $q_z$ nor on temperature. In local (Thomas–Fermi) screening the impurity potential energy is, up to its sign,

$$U(\mathbf q)=\frac{e^2}{\varepsilon_0\varepsilon(q^2+\kappa^2)}=\frac{4\pi\hbar va}{q^2+\kappa^2},\qquad
\kappa^2=\frac{e^2}{\varepsilon_0\varepsilon}\frac{dn}{d\mu}=\frac{Na}{\pi l^2}.$$

Thus $s=\kappa^2l^2/2=Na/2\pi$. The lowest-level orbitals would multiply $\kappa^2$ by $e^{-q_\perp^2l^2/2}$; this factor is dropped here and its effect is given in the example.

**Guiding centre.** With an impurity potential $U$, the equations of motion are $\dot\Pi_x=-eB\dot y-\partial_xU$ and $\dot\Pi_y=eB\dot x-\partial_yU$. Define

$$X=x-\frac{\Pi_y}{eB},\qquad Y=y+\frac{\Pi_x}{eB}.$$

Then

$$\dot X=\frac{\partial_yU}{eB},\qquad \dot Y=-\frac{\partial_xU}{eB},\qquad [X,Y]=il^2.$$

Without impurities the guiding centre is at rest. Within the lowest level the electron stays within a distance of order $l$ of it, so both have the same long-time diffusion constant $D$. In equilibrium, drift and diffusion currents cancel, which gives the Einstein relation

$$\sigma_{xx}=e^2\frac{dn}{d\mu}D .$$

## First derivation: momentum transfers

A potential component $e^{i\mathbf q\cdot\mathbf r}$ contains $e^{i(q_xX+q_yY)}$. From $[X,Y]=il^2$,

$$e^{-i(q_xX+q_yY)}Xe^{i(q_xX+q_yY)}=X+iq_y[X,Y]=X-l^2q_y .$$

A collision thus moves the guiding centre by a distance $l^2q_\perp$, perpendicular to the momentum transfer.

For random impurity positions, cross terms between different impurities average out, leaving $N_i|U(\mathbf q)|^2$ as the strength of the disorder. The lowest orbital contributes a squared form factor $e^{-q_\perp^2l^2/2}$. A smooth scalar potential does not connect the nodes: opposite chiralities at one Dirac point have orthogonal states, and distant nodes require a large momentum transfer. Within one node the golden rule gives the collision rate

$$\frac1\tau=\frac{2\pi N_i}{\hbar}\int\frac{d^3q}{(2\pi)^3}|U(\mathbf q)|^2e^{-q_\perp^2l^2/2}\,\delta(\hbar vq_z).$$

Elastic scattering on a linear branch forces $q_z=0$: the electron is displaced sideways but cannot turn back. The $q_z$ integral yields $1/(2\pi\hbar v)$.

The diffusion constant is half the mean square displacement per time along $x$. We insert $\tfrac12l^4q_y^2$ and replace $q_y^2$ by its angular average $q^2/2$, writing $q$ for $q_\perp$ from here on:

$$D=\frac{N_il^4}{4\hbar^2v}\int\frac{d^2q}{(2\pi)^2}q^2|U(q,0)|^2e^{-q^2l^2/2}
=2\pi a^2N_ivl^4\int_0^\infty\frac{q^3e^{-q^2l^2/2}}{(q^2+\kappa^2)^2}dq .$$

The prefactor is $(4\pi\hbar va)^2/(4\hbar^2v\cdot2\pi)=2\pi a^2v$. Now set $t=q^2l^2/2$. Then $q^3dq=2t\,dt/l^4$ and $(q^2+\kappa^2)^2=4(t+s)^2/l^4$, so

$$D=\pi a^2N_ivl^4F(s),\qquad F(s)=\int_0^\infty\frac{te^{-t}}{(t+s)^2}dt .$$

To evaluate $F$, split $t/(t+s)^2=1/(t+s)-s/(t+s)^2$. The first term integrates to $e^sE_1(s)$. Integration by parts gives $\int_0^\infty e^{-t}(t+s)^{-2}dt=1/s-e^sE_1(s)$. Together they give the stated $(1+s)e^sE_1(s)-1$.

The Einstein relation now yields

$$\sigma_{xx}=e^2\,\frac{N}{4\pi^2l^2\hbar v}\,\pi a^2N_ivl^4F=\frac{Ne^2N_il^2a^2F}{4\pi\hbar}.$$

Inverting the conductivity tensor and using $\sigma_{xx}\ll|\sigma_{xy}|$,

$$\rho_{xx}=\frac{\sigma_{xx}}{\sigma_{xx}^2+\sigma_{xy}^2}\simeq\frac{\sigma_{xx}B^2}{n^2e^2}
=\frac{NN_il^2a^2F B^2}{4\pi\hbar n^2}=\frac{Na^2F}{4\pi}\frac{N_iB}{n^2e},$$

where the last step uses $l^2=\hbar/(eB)$. The resistivity rises with $\sigma_{xx}$ because the Hall conductivity dominates: current along the electric field requires impurity-induced hops.

## Second derivation: phases from one impurity

Project the potential of one impurity onto the lowest level and follow an electron moving towards positive $z$. Removing the factor $e^{ikz}$ from its wavefunction leaves an amplitude $\eta(z)$ that obeys

$$i\hbar v\,\partial_z\eta=\bar U(z)\eta .$$

The projected potential $\bar U(z)$ is symmetric about the impurity axis, so it is diagonal in the angular-momentum states $|m\rangle$, $m=0,1,2,\ldots$, at every $z$. There is no reflected branch within the node. After the passage, each state has merely gained a factor $e^{-i\varphi_m}$.

In real space $U(r)=\hbar va\,e^{-\kappa r}/r$ for a repulsive impurity. Its integral along $z$ at transverse distance $r_\perp$ is $2\hbar vaK_0(\kappa r_\perp)$, with $K_0$ the modified Bessel function. Thus

$$\varphi_m=2a\langle K_0(\kappa r_\perp)\rangle_m,$$

averaged over the density $r_\perp^{2m}e^{-r_\perp^2/2l^2}/(2\pi l^2\,2^ml^{2m}m!)$. An attractive impurity reverses all the phases.

To find the displacement, write $X=(l/\sqrt2)(b+b^\dagger)$, where $b|m\rangle=\sqrt m|m-1\rangle$. Let $S$ be the diagonal operator with elements $e^{-i\varphi_m}$, and let $\delta_m=\varphi_m-\varphi_{m+1}$. Then

$$\langle m|S^\dagger bS-b|m+1\rangle=\sqrt{m+1}\,(e^{i\delta_m}-1).$$

With $\Delta X=S^\dagger XS-X$, the two orderings of the ladder operators contribute equally to the trace:

$${\rm Tr}(\Delta X)^2=l^2\sum_{m=0}^\infty(m+1)|e^{i\delta_m}-1|^2
=l^2\sum_{m=0}^\infty(m+1)\,4\sin^2\frac{\delta_m}{2}.$$

An electron passes $N_iv\,d^2R$ impurities per time whose axes lie in the area $d^2R$. Integrating an operator over all transverse translations gives $2\pi l^2$ times its trace, since there is one state per area $2\pi l^2$. The mean displacement vanishes because $\Delta X$ has no diagonal elements. If successive collisions are independent, their mean squares add:

$$D=\frac12N_iv\,2\pi l^2\,{\rm Tr}(\Delta X)^2
=\pi N_ivl^4\sum_{m=0}^\infty(m+1)\,4\sin^2\frac{\delta_m}{2}.$$

For small phase differences the sum becomes $\sum(m+1)\delta_m^2$. To evaluate it, use the momentum form of the axial integral of $U$. The expectation of $e^{i\mathbf q\cdot\mathbf r_\perp}$ in state $m$ is $e^{-t}L_m(t)$, where $L_m$ is a Laguerre polynomial and again $t=q^2l^2/2$. With $q\,dq=dt/l^2$,

$$\varphi_m=\frac{1}{2\pi\hbar v}\int_0^\infty q\,dq\,\frac{4\pi\hbar va}{q^2+\kappa^2}e^{-t}L_m(t)
=a\int_0^\infty\frac{e^{-t}L_m(t)}{t+s}dt .$$

The identity $L_m-L_{m+1}=tL_m^{(1)}/(m+1)$ gives

$$\delta_m=\frac{a\,c_m}{m+1},\qquad c_m=\int_0^\infty te^{-t}L_m^{(1)}(t)\frac{1}{t+s}dt .$$

The associated polynomials $L_m^{(1)}$ are orthogonal with weight $te^{-t}$ and squared norm $m+1$. They form a complete set, so expanding $1/(t+s)$ in them gives Parseval's relation:

$$\sum_{m=0}^\infty(m+1)\delta_m^2=a^2\sum_{m=0}^\infty\frac{c_m^2}{m+1}
=a^2\int_0^\infty\frac{te^{-t}}{(t+s)^2}dt=a^2F(s).$$

Hence $D=\pi a^2N_ivl^4F(s)$ again, and the Einstein relation and tensor inversion lead to the same resistivity. As a numerical test, the phases were computed from the real-space average of $K_0$. Their small-phase sum agreed with $a^2F$ within one part in $10^4$ for $a=0.061$ and $a=0.243$.

## What each derivation assumes

The first derivation treats the whole random potential to second order. It needs weak scattering but does not follow an electron past one impurity at a time. The second keeps repeated scattering from the same impurity inside the lowest level. Both need the guiding centre to move little while the electron crosses one impurity's range. A potential component of transverse wavenumber $q$ extends over about $1/q$ along the field. During the crossing time $1/(qv)$ the mean square displacement is $2D/(qv)$, and its ratio to $1/q^2$ is $2Dq/v$. This ratio is $2D\kappa/v$ at the screening length and rises to $2D/(vl)$ at the shortest important distance, $l$. Both must be small.

Neither derivation includes mixing with higher Landau levels. Near an impurity the mixing energy is about $e^2/(4\pi\varepsilon_0\varepsilon l)$ and the level spacing about $\hbar v_\perp/l$. Their ratio, $e^2/(4\pi\varepsilon_0\varepsilon\hbar v_\perp)$, gives a crude scale for the relative correction and equals $a$ for isotropic velocity. The correction itself can be much smaller than this scale. Virtual transitions to levels above and below also enter with opposite signs; at second order they cancel exactly at $k=0$ and only partly at finite $k_Fl$. The sine formula is therefore not a complete result beyond leading order. Both derivations also share the screening model, the Hall conductivity and the Einstein relation, so their agreement does not test those ingredients.

## Why the law is linear, and two limits

The hop length scales with $l$, and so does the screening length, because the density of states grows as $B$. The product $\kappa l$ is therefore fixed and $F$ cannot vary with field. If $\kappa$ is instead frozen at its 10 T value for the example below, the average exponent of $\rho_{xx}$ between 10 and 40 T becomes 1.35. With the correct $\kappa(B)$ it is 1. Linearity thus needs field-dependent screening as well as a single occupied level.

For weak screening, $s\ll1$, the expansion $E_1(s)\simeq-\ln s-\gamma$, with $\gamma$ Euler's constant, gives

$$C\simeq\frac{Na^2}{4\pi}\left[\ln\frac{2\pi}{Na}-\gamma-1\right].$$

The logarithm comes from momentum transfers between $\kappa$ and $1/l$. The next terms of $F$ are of order $s\ln(1/s)$, the same order as the correction from the omitted screening form factor. For one Dirac point, $N=2$, the prefactor is $a^2/2\pi$.

For $s\gg1$, the integral gives $F\simeq1/s^2$ and hence $C\simeq\pi/N$, without $a$. Weak coupling then requires many nodes. This second limit belongs to local screening: the omitted form factor weakens screening for $q_\perp l>1$, where $s e^{-t}$ replaces $s$ and the integrand grows as $te^t/s^2$ until $se^{-t}$ is comparable with $t$. The value $\pi/N$ should therefore not be used for a real conductor.

Temperature does not enter while the higher levels are empty, because $D$ and $dn/d\mu$ are independent of energy on the linear branch. Phonon scattering would change this.

## Worked example

Take rough parameters in the regime of low-density Cd₃As₂: two Dirac points, so $N=4$, isotropic velocity $v=10^6$ m/s, $\varepsilon=36$ and $n=10^{17}$ cm⁻³. The sample is compensated, with $N_i=5\times10^{17}$ cm⁻³ counting impurities of both signs. The field is 10 T, above the 5.2 T needed for the quantum limit.

The magnetic length is 8.1 nm and the screening length 29 nm. The coupling is $a=0.0608$, so $s=4(0.0608)/(2\pi)=0.0387$ and $F=1.93$. The logarithmic form gives 1.68, 13 % below. Then

$$C=\frac{4(0.0608)^2(1.93)}{4\pi}=0.00227 .$$

The Hall resistivity is $B/(ne)=62.4$ mΩ cm. Since $N_i/n=5$,

$$\rho_{xx}=0.00227\times5\times62.4\ {\rm m\Omega\,cm}=0.71\ {\rm m\Omega\,cm}=7.1\times10^{-6}\ {\rm \Omega\,m}.$$

The slope is 0.071 mΩ cm/T. The ratio $\rho_{xx}/\rho_{\rm Hall}=0.011$ justifies neglecting $\sigma_{xx}^2$, an error of about one part in $10^4$.

The largest phase difference is 0.054 rad, and repeated scattering inside the lowest level lowers $D$ by 0.01 %. For level mixing the crude ratio above gives 6 %, an overestimate. For a repulsive impurity, second-order phases through the higher levels change $D$ by about $-1.1$ % from the levels above and $+0.5$ % from those below, $-0.7$ % in total; the signs reverse for an attractive impurity. The overlap ratio is $2D\kappa/v=0.003$ at the screening length and $2D/(vl)=0.012$ at the magnetic length, so successive collisions are nearly independent.

The Fermi energy is 43 meV and the next level starts at 115 meV, a distance of 72 meV. The root-mean-square impurity potential and the broadening $\hbar/\tau$ are each about 12 meV, so disorder does not close this distance. It does modulate the local carrier density by about a quarter. With the chemical potential held at its low-temperature value, the next level contains $3\times10^{-5}$ of $n$ at 77 K but 20 % at 300 K. The one-level model therefore fails at room temperature, even before phonons are considered.

Restoring the screening form factor raises $F$ by 5 %. Interband polarization, taken at long wavelength with a rough 0.5 eV cutoff, would raise $\varepsilon$ by 8 % and lower $C$ by about 11 % if it is not already included in the chosen value. This contribution falls to about 5 % at 40 T, which would shift the exponent between 10 and 40 T from 1 to about 1.03; a 0.7 eV cutoff adds about one percentage point to the change of $\varepsilon$. For a rough separation of 0.6 nm⁻¹ between the Dirac points, scattering to one partner branch with full overlap adds 0.3 % to $\sigma_{xx}$ at 10 T, growing to 2.5 % at 40 T as $l$ shrinks. A rough $g$ factor of 20 gives a Zeeman energy of 6 meV, small beside the level spacing.

For Cd₃As₂ itself, the assumption of an isotropic velocity has a large effect. The material is anisotropic, and the velocity that enters $a$ is the one along the field. Reducing it to $v/4$, with the other inputs fixed, raises $C$ to 0.0176 and $\rho_{xx}$ by a factor of 7.8, to 5.5 mΩ cm. The Fermi energy is then only 11 meV, close to the root-mean-square impurity potential of 9 meV, so the carrier density is far from uniform and this value is only a rough scale. The overlap ratio $2D/(vl)$ also rises to 0.09, and the screening form factor would raise $F$ by 18 %. The chosen carrier density is also low: at $10^{18}$ cm⁻³ the isotropic model would need about 24 T to reach the quantum limit. A Dirac mass or band curvature would permit backscattering or make the response energy-dependent, and neither is included. Curvature is not negligible here: if a parabolic band joins Dirac points 0.6 nm⁻¹ apart, the velocities at the Fermi level of the isotropic example change by $+19$ % and $-24$ % at 10 T, and $\rho_{xx}$ rises by 18 %. The rise shrinks to 1 % at 40 T, because $k_F$ falls as $1/B$, so the average exponent between 10 and 40 T drops to about 0.9: the law is linear only where the branches are straight over the range $k_F$. The example thus fixes the scale of this mechanism for stated parameters; it does not predict the resistance of a particular crystal. The numerical output lists the remaining intermediate values.

## Computed results

```
Weyl nodes N: 4
velocity v: 1e+06 m/s
permittivity eps: 36
carrier density n: 1e+17 cm^-3
impurity density N_i: 5e+17 cm^-3
field B: 10 T
lowest field of quantum limit: 5.179 T
magnetic length l: 8.113 nm
Fermi wavenumber: 0.06496 nm^-1
Fermi energy: 42.76 meV
first Landau level: 114.7 meV
coupling a: 0.06077
s: 0.03869
screening length 1/kappa: 29.17 nm
kappa*l: 0.2782
F(s): 1.929
F, small-s logarithm: 1.675
coefficient C: 0.002268
diffusion constant D: 0.4849 cm^2/s
sigma_xx: 0.1817 S/cm
sigma_xy: 16.02 S/cm
rho_xx: 0.7078 mOhm cm
rho_xx (SI): 7.078e-06 Ohm m
rho_xx slope: 0.07078 mOhm cm/T
Hall resistivity: 62.42 mOhm cm
rho_xx/Hall resistivity: 0.01134
field exponent 10-40 T: 1
exponent, frozen screening: 1.353
Hall sum per LLL state, min: 1
Hall sum per LLL state, max: 1
Neglected effects:
C for v/4 along B: 0.01764
coupling a for v/4: 0.2431
rho_xx ratio, v/4 to v: 7.779
screening form factor, change of F: 5.19 %
interband cutoff (rough): 0.5 eV
interband change of eps: 7.68 %
Dirac-point separation (rough): 0.6 nm^-1
scattering between points: 0.276 %
largest phase step: 0.0541 rad
repeated LLL scattering: -0.0112 %
same for v/4: -0.167 %
rms impurity potential: 12.1 meV
collision broadening hbar/tau: 11.6 meV
collision overlap 2*D*kappa/v: 0.00333
g factor (rough): 20
Zeeman energy: 5.79 meV
next-level filling n1/n at 77 K: 3.21e-05
next-level filling n1/n at 300 K: 0.204
```
